\section*{Saha equation with Debye lowering of the ionisation energy}

\subsection*{1. Premises and conventions}

A gas of volume $V$ holds free electrons and atoms in charge stages $z=0,1,2,\dots$ Stage $z$ has charge $ze$, with $e>0$. Species $s$ has particle number $N_s$, density $n_s=N_s/V$, charge $q_s$ and mass $m_s$. SI units are used.

\begin{enumerate}
\item One temperature $T$ describes all species. Translational motion is classical, nonrelativistic and nondegenerate.
\item $E_z>0$ is the energy that takes an isolated atom of stage $z$ from its ground state to the ground state of stage $z+1$ plus an electron at rest at infinity.
\item $Z_z$ is the internal partition function of stage $z$, with energies counted from the ground state of that stage. It is a sum over a fixed finite list of bound states, so it depends on $T$ but not on the densities. The free electron has the spin factor $Z_e=2$.
\item The gas is neutral, $\sum_s n_sq_s=0$. Free particles interact as point charges in vacuum, and their correlations follow the linearised Debye--H\"uckel theory. Other interactions between particles are left out.
\item $m_z=m_{z+1}+m_e$: the mass equivalent of $E_z$ is dropped.
\end{enumerate}

The Debye length counts electrons and all ions:
\begin{equation}
\frac{1}{\lambda_D^2}=\frac{1}{\varepsilon_0kT}\sum_s n_sq_s^2 .
\label{debye}
\end{equation}

The plan is to write the free energy as $F=F_{\rm id}+F_C$, an ideal part plus a Coulomb part, and to make it stationary under ionisation.

\subsection*{2. Ideal part}

The momentum integral for one particle gives
\begin{equation}
\frac{1}{h^3}\int_0^\infty 4\pi P^2e^{-P^2/2m_skT}\,dP
=\left(\frac{2\pi m_skT}{h^2}\right)^{3/2}\equiv\frac{1}{\Lambda_s^3}.
\label{lambda}
\end{equation}
Let $\epsilon_s$ be the ground-state energy of species $s$, with $\epsilon_e=0$ and $\epsilon_{z+1}-\epsilon_z=E_z$. The one-particle partition function is $VZ_s\Lambda_s^{-3}e^{-\epsilon_s/kT}$. Particles of one species are identical, so the product over particles is divided by $N_s!$. With Stirling's formula $\ln N_s!= N_s\ln N_s-N_s$ for large $N_s$,
\begin{equation}
F_{\rm id}=\sum_sN_s\left\{\epsilon_s-kT\left[\ln\frac{VZ_s}{N_s\Lambda_s^3}+1\right]\right\}.
\label{fid}
\end{equation}
Differentiation at fixed $T$ and $V$ gives the ideal chemical potential. The derivative of the logarithm contributes $+kT$, which cancels the term $-kT$:
\begin{equation}
\mu_s^{\rm id}=\epsilon_s+kT\ln\frac{n_s\Lambda_s^3}{Z_s}.
\label{muid}
\end{equation}

\subsection*{3. Coulomb part}

\textbf{Potential around one charge.} Put a charge $q$ at the origin. The other charges follow Boltzmann factors in the mean potential $\phi(r)$. To first order in $q_s\phi/kT$ their charge density is
\begin{equation}
\rho=\sum_sq_sn_s\left(1-\frac{q_s\phi}{kT}\right)=-\frac{\varepsilon_0\phi}{\lambda_D^2},
\end{equation}
where neutrality removed the first term and \eqref{debye} was inserted in the second. Poisson's equation for $r>0$ becomes
\begin{equation}
\frac1r\frac{d^2(r\phi)}{dr^2}=\frac{\phi}{\lambda_D^2}.
\end{equation}
Its solutions are $r\phi=Ae^{-r/\lambda_D}+Be^{r/\lambda_D}$. Decay at infinity requires $B=0$. The bare Coulomb potential at $r\to0$ fixes $A$:
\begin{equation}
\phi(r)=\frac{q}{4\pi\varepsilon_0r}\,e^{-r/\lambda_D}.
\end{equation}
The cloud carries the charge
\begin{equation}
\int_0^\infty4\pi r^2\rho\,dr=-q\int_0^\infty\frac{r}{\lambda_D^2}e^{-r/\lambda_D}dr=-q .
\end{equation}
Subtracting the bare potential leaves the potential of the cloud at the central charge,
\begin{equation}
\phi_c=\lim_{r\to0}\frac{q}{4\pi\varepsilon_0}\,\frac{e^{-r/\lambda_D}-1}{r}
=-\frac{q}{4\pi\varepsilon_0\lambda_D}.
\end{equation}

\textbf{Coulomb energy.} Each charge has energy $q_s\phi_c$ in its cloud. A sum over all charges counts every pair twice, hence the factor $1/2$:
\begin{equation}
U_C=-\frac{V}{8\pi\varepsilon_0\lambda_D}\sum_sn_sq_s^2=-\frac{VkT}{8\pi\lambda_D^3}.
\label{uc}
\end{equation}

\textbf{Coulomb free energy.} Multiply all charges in the interaction between free particles by $\xi$, and raise $\xi$ from 0 to 1 at fixed $T$, $V$ and $N_s$. Internal energies are not scaled. The interaction Hamiltonian is proportional to $\xi^2$, so its derivative with respect to $\xi$ has the mean value $2U_C(\xi)/\xi$, and this mean equals $dF/d\xi$. By \eqref{debye}, $1/\lambda_D$ is proportional to $\xi$, so $U_C(\xi)=\xi^3U_C$. Therefore
\begin{equation}
F_C=\int_0^1\frac{2}{\xi}\,\xi^3U_C\,d\xi=\frac23U_C=-\frac{VkT}{12\pi\lambda_D^3}.
\label{fc}
\end{equation}

\textbf{Chemical potential and pressure.} In \eqref{fc},
\begin{equation}
\lambda_D^{-3}=\left(\frac{\sum_sN_sq_s^2}{V\varepsilon_0kT}\right)^{3/2}.
\end{equation}
Differentiation with respect to $N_s$ gives
\begin{equation}
\mu_s^C=-\frac{VkT}{12\pi}\cdot\frac32\cdot\frac{1}{\lambda_D}\cdot\frac{q_s^2}{V\varepsilon_0kT}
=-\frac{q_s^2}{8\pi\varepsilon_0\lambda_D}.
\label{muc}
\end{equation}
As a function of volume, $F_C$ is proportional to $-V^{-1/2}$. Hence
\begin{equation}
p_C=-\left(\frac{\partial F_C}{\partial V}\right)_{T,N_s}=-\frac{kT}{24\pi\lambda_D^3}.
\label{pc}
\end{equation}
The ideal part gives $-\partial F_{\rm id}/\partial V=kT\sum_sn_s$. The total pressure is
\begin{equation}
p=kT\sum_sn_s-p_D,\qquad p_D=\frac{kT}{24\pi\lambda_D^3}.
\label{ptot}
\end{equation}

\subsection*{4. Ionisation equilibrium}

One ionisation event changes the particle numbers by $dN_z=-1$, $dN_{z+1}=+1$, $dN_e=+1$. It conserves charge, so the gas stays neutral. At equilibrium the free energy is stationary under it:
\begin{equation}
\mu_{z+1}+\mu_e-\mu_z=0 .
\label{eq}
\end{equation}
The same condition holds at fixed $T$ and $p$, where the Gibbs energy has $dG=\sum_s\mu_s\,dN_s$.

The Coulomb terms \eqref{muc} combine to
\begin{equation}
\mu_{z+1}^C+\mu_e^C-\mu_z^C
=-\frac{e^2}{8\pi\varepsilon_0\lambda_D}\left[(z+1)^2+1-z^2\right].
\end{equation}
The bracket is $2(z+1)$. The sum is therefore $-\Delta E$, with
\begin{equation}
\boxed{\;\Delta E=\frac{(z+1)e^2}{4\pi\varepsilon_0\lambda_D}\;}
\label{de}
\end{equation}
Inserting \eqref{muid} and \eqref{de} in \eqref{eq} gives
\begin{equation}
E_z-\Delta E+kT\ln\left[\frac{n_en_{z+1}}{n_z}\,\frac{\Lambda_e^3\Lambda_{z+1}^3}{\Lambda_z^3}\,\frac{Z_z}{2Z_{z+1}}\right]=0 .
\end{equation}
By \eqref{lambda}, the thermal lengths combine to one factor with the mass
\begin{equation}
m=\frac{m_em_{z+1}}{m_z}=m_e\left(1-\frac{m_e}{m_z}\right),
\label{mass}
\end{equation}
which by premise 5 is the reduced mass of electron and ion. Solving for the densities:
\begin{equation}
\boxed{\;\frac{n_en_{z+1}}{n_z}=2\,\frac{Z_{z+1}}{Z_z}\left(\frac{2\pi mkT}{h^2}\right)^{3/2}
\exp\left[-\frac{E_z-\Delta E}{kT}\right]\equiv K\;}
\label{saha}
\end{equation}
Since $\lambda_D$ contains the charged densities, $K$ depends on them as well as on $T$. Write $K_0$ for its value at $\Delta E=0$; then $K=K_0e^{\Delta E/kT}$.

\subsection*{5. Single ionisation at fixed pressure}

Now let the species be neutral atoms, singly charged ions and electrons. Neutrality gives $n_e=n_1$. Define the degree of ionisation $x=n_1/(n_0+n_1)$. With $n=n_0+n_1$, the total density is $(1+x)n$, and \eqref{ptot} gives
\begin{equation}
n=\frac{p+p_D}{(1+x)kT}.
\end{equation}
The left side of \eqref{saha} is $x^2n/(1-x)$. Thus
\begin{equation}
\boxed{\;\frac{x^2}{1-x^2}=\frac{K\,kT}{p+p_D}\;}
\label{xlaw}
\end{equation}
With the Coulomb terms dropped, $p_D=0$ and $K=K_0$, this is the ideal law
\begin{equation}
\frac{x_{\rm id}^2}{1-x_{\rm id}^2}=\kappa,\qquad \kappa=\frac{K_0kT}{p},\qquad
x_{\rm id}=\sqrt{\frac{\kappa}{1+\kappa}} .
\label{ideal}
\end{equation}

\textbf{One equation for one unknown.} Here $\lambda_D^2=\varepsilon_0kT/(2n_ee^2)$. Equations \eqref{de} with $z=0$ and \eqref{ptot} then give
\begin{equation}
\frac{\Delta E}{kT}=\frac{1}{8\pi n_e\lambda_D^3},\qquad p_D=\frac{n_e\,\Delta E}{3}.
\label{rel}
\end{equation}
Let $u=n_ekT/p$, and let $\lambda_p$ be the Debye length at $u=1$:
\begin{equation}
\lambda_p=\sqrt{\frac{\varepsilon_0(kT)^2}{2pe^2}},\qquad
a=\frac{e^2}{4\pi\varepsilon_0\lambda_pkT}.
\end{equation}
Then $\lambda_D=\lambda_p/\sqrt u$, $\Delta E/kT=a\sqrt u\equiv s$ and $p_D/p=su/3$. The neutral density follows from \eqref{ptot} as $n_0kT/p=1+su/3-2u$. Equation \eqref{saha} becomes
\begin{equation}
g(u)\equiv u^2e^{-s}-\kappa\left(1+\frac{su}{3}-2u\right)=0,\qquad s=a\sqrt u .
\label{g}
\end{equation}
Its solution gives
\begin{equation}
x=\frac{u}{1+su/3-u}.
\label{xu}
\end{equation}

\textbf{Uniqueness.} Since $ds/du=s/(2u)$,
\begin{equation}
g'(u)=\left(2-\frac s2\right)\left(ue^{-s}+\kappa\right).
\end{equation}
For $s<4$ this is positive. Also $g(0)=-\kappa<0$. If $s<4$ up to $u=1/2$ and $g(1/2)>0$, then \eqref{g} has one root in $0<u<1/2$.

\textbf{Direction of the shift.} Equation \eqref{xlaw} reads $x^2/(1-x^2)=\kappa e^s/(1+su/3)$. For $s>0$ and $u<1/2$, $e^s>1+s>1+su/3$. The right side exceeds $\kappa$, so $x>x_{\rm id}$: at fixed $T$ and $p$ the Coulomb terms raise the degree of ionisation.

\subsection*{6. Illustration: nitrogen atoms in an atmospheric arc}

Take $T=$ 15000 K, $p=$ 101325 Pa and atoms of mass 14 amu. The species are N, N$^+$ and electrons. The model atom has an assumed ionisation energy $E_0=$ 14.5 eV and assumed partition functions $Z_0=$ 6 and $Z_1=$ 10. The results below belong to this model.

\textbf{Constants.} The thermal energy is $kT=$ 1.29 eV. The mass \eqref{mass} differs from $m_e$ by less than one part in ten thousand. From \eqref{saha} and \eqref{ideal}, $\kappa=$ 0.406. The Debye length at $u=1$ is $\lambda_p=$ 8.54 nm, so $a=$ 0.130.

\textbf{Root.} At $u=1/2$, $s=$ 0.0922 and $g=$ 0.222. Both conditions for a single root are met. The root is $u=$ 0.358. Equation \eqref{xu} then gives $x$.

\begin{center}
\begin{tabular}{lcc}
 & ideal & with Coulomb terms\\
\hline
$\Delta E$ (eV) & 0 & 0.101\\
$p_D$ (Pa) & 0 & 945\\
$K\,kT/(p+p_D)$ & 0.406 & 0.435\\
$n_ekT/p$ & 0.350 & 0.358\\
$x$ & 0.537 & 0.551
\end{tabular}
\end{center}

The Debye length at the solution is $\lambda_D=$ 14.3 nm. The electron density corresponds to 175 electrons in a cube of edge 100 nm.

\textbf{Premises at the solution.} The ratio $\Delta E/kT=$ 0.0781 is below one tenth. At $r=\lambda_D$ the linearisation parameter $e\phi/kT$ of a unit charge is $e^{-1}$ times this ratio, with $e^{-1}$ the inverse base of natural logarithms: 0.0287. The degeneracy parameter $n_e\Lambda_e^3$ is below one part in ten thousand.

\textbf{Result.} The Debye lowering of 0.101 eV, with the matching pressure term, raises the model's degree of ionisation from 0.537 to 0.551.